# Ballistic conductance of a wide graphene ribbon derived in two ways: a program that tests the result

```python
# Result under test: a wide ideal graphene ribbon has ballistic conductance
#   G/W = 4 e^2 EF / (pi h hbar vF),   EF > 0 from the Dirac point, T = 0.
# W width, L length, t hopping, a bond length, hbar vF = 3 t a / 2,
# kF = EF/(hbar vF).  Mode numbers are right movers per spin.
# Energies in eV, lengths in nm, wave numbers in 1/nm unless named otherwise.
import numpy as np
from mpmath import polylog
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

rng = np.random.default_rng(7)
hopping, bond = 3.0, 0.142
fermi, target_width, length = 0.3, 100.0, 100.0
temperature, mobility_cm2 = 380.0, 1.0e4
oxide_permittivity = 3.9
hbar_v = 1.5 * hopping * bond
kf = fermi / hbar_v
k_boltz = const.k / const.e
kt = k_boltz * temperature
g0 = const.e**2 / const.h                      # siemens, one spin
line_step = np.sqrt(3) * bond / 2


def modes_armchair(n_lines, energy):
    """Count band crossings in half the zone from the matrix inertia."""
    phi = np.linspace(0, np.pi / 2, 2001)
    onsite = hopping * np.exp(1j * phi)
    diag = np.full(phi.size, -energy)
    off = onsite.copy()
    below = np.zeros(phi.size, dtype=int)
    for line in range(n_lines):
        if line:
            det = diag**2 - np.abs(off)**2
            diag = -energy - hopping**2 * diag / det
            off = onsite + hopping**2 * off.conj() / det
        size = np.abs(off)
        below += (diag - size < 0).astype(int) + (diag + size < 0)
    return int(np.abs(np.diff(below)).sum())


def modes_zigzag(n_chains, energy):
    """Same count for zigzag edges, whose Bloch matrix is tridiagonal."""
    half_phase = np.linspace(0, np.pi / 2, 10001)
    inner = (2 * hopping * np.cos(half_phase))**2
    pivot = np.full(half_phase.size, -energy)
    below = (pivot < 0).astype(int)
    for site in range(1, 2 * n_chains):
        coupling = inner if site % 2 else hopping**2
        pivot = -energy - coupling / pivot
        below += pivot < 0
    return int(np.abs(np.diff(below)).sum())


# Mode counts on the lattice against the continuum count 2 kF W / pi
n_lines = round(target_width / line_step) - 1
width = (n_lines + 1) * line_step
modes_formula = 2 * kf * width / np.pi
arm_counts = [modes_armchair(n_lines + s, fermi) for s in (-1, 0, 1)]
for shift, count in zip((-1, 0, 1), arm_counts):
    w_here = (n_lines + 1 + shift) * line_step
    assert abs(count - 2 * kf * w_here / np.pi) < 1.1
n_chains = round(target_width / (1.5 * bond))
zig_count = modes_zigzag(n_chains, fermi)
zig_width = n_chains * 1.5 * bond
assert abs(zig_count - 2 * kf * zig_width / np.pi) < 2.0
wide_lines = 10 * (n_lines + 1) - 1
wide_formula = 2 * kf * 10 * width / np.pi
wide_arm = modes_armchair(wide_lines, fermi)
wide_zig = modes_zigzag(10 * n_chains, fermi)
wide_zig_formula = 2 * kf * 10 * zig_width / np.pi
assert abs(wide_arm / wide_formula - 1) < 0.01
assert abs(wide_zig / wide_zig_formula - 1) < 0.01

# Lattice band around one Dirac point, on a polar midpoint grid
n_r, n_angle, r_max = 1500, 720, 1.5
dr, dangle = r_max / n_r, 2 * np.pi / n_angle
radius = ((np.arange(n_r) + 0.5) * dr)[:, None]
angle = ((np.arange(n_angle) + 0.5) * dangle)[None, :]
kx = radius * np.cos(angle)
ky = radius * np.sin(angle) + 4 * np.pi / (3 * np.sqrt(3) * bond)
bonds = bond * np.array([[1, 0], [-.5, np.sqrt(3) / 2],
                         [-.5, -np.sqrt(3) / 2]])
waves = [np.exp(1j * (kx * b[0] + ky * b[1])) for b in bonds]
total = sum(waves)
band = hopping * np.abs(total)
slopes = []
for axis in (0, 1):
    grad = sum(1j * b[axis] * w for b, w in zip(bonds, waves))
    slopes.append(hopping * np.real(total.conj() * grad) / np.abs(total))
area = radius * dr * dangle


def lattice_flux(mu, thermal, axis):
    """G/W in e^2/h per nm from forward velocities; 2 spins, 2 valleys."""
    window = 0
    for energy in (band, -band):
        occ = expit(-(energy - mu) / thermal)
        window = window + occ * (1 - occ) / thermal
    forward = np.maximum(slopes[axis], 0)
    return 4 / (2 * np.pi) * np.sum(area * forward * window)


def formula_flux(mean_energy):
    return 4 * mean_energy / (np.pi * hbar_v)


def thermal_mean(mu, thermal):
    return 2 * thermal * np.log(2 * np.cosh(mu / (2 * thermal)))


cold = k_boltz * 30
ratio_arm = lattice_flux(fermi, cold, 0) / formula_flux(fermi)
ratio_zig = lattice_flux(fermi, cold, 1) / formula_flux(fermi)
assert abs(ratio_arm - 1) < 0.01 and abs(ratio_zig - 1) < 0.01
for mu in (fermi, 2 * fermi):
    ratio = lattice_flux(mu, cold, 0) / formula_flux(mu)
    assert abs(ratio - 1 - (mu / hopping)**2 / 9) < 5e-4
hot_ratio = lattice_flux(0.05, kt, 0) / formula_flux(thermal_mean(0.05, kt))
assert abs(hot_ratio - 1) < 0.003


# Net charge (electrons minus holes), up to a constant factor, in eV^2
def charge_formula(mu):
    holes = -kt**2 * float(polylog(2, -np.exp(-mu / kt)).real)
    return mu**2 / 2 + (np.pi * kt)**2 / 6 - 2 * holes


def charge_integral(mu):
    return quad(lambda e: e * (expit((mu - e) / kt)
                               - expit(-(mu + e) / kt)), 0, 3,
                points=[mu], limit=200, epsabs=1e-12, epsrel=1e-10)[0]


mu_hot = brentq(lambda mu: charge_formula(mu) - fermi**2 / 2,
                0.5 * fermi, fermi, xtol=1e-13)
mu_estimate = np.sqrt(fermi**2 - (np.pi * kt)**2 / 3)
assert abs(charge_integral(mu_hot) / (fermi**2 / 2) - 1) < 1e-6
assert abs(charge_integral(0.05) / charge_formula(0.05) - 1) < 1e-6
thermal_factor = thermal_mean(mu_hot, kt) / fermi


# Transmission between abrupt, very heavily doped contacts
def contact_transmission(q):
    k = np.sqrt(kf**2 - q**2 + 0j)
    denom = np.cos(k * length)**2 + (kf * np.sin(k * length) / k)**2
    return 1 / denom.real


def matched_transmission(q):
    k_lead = 1e5 * kf
    kx_lead = np.sqrt(k_lead**2 - q**2)
    k = np.sqrt(kf**2 - q**2 + 0j)
    lead_in = np.array([1, (kx_lead + 1j * q) / k_lead])
    lead_back = np.array([1, (-kx_lead + 1j * q) / k_lead])
    mid_in = np.array([1, (k + 1j * q) / kf])
    mid_back = np.array([1, (-k + 1j * q) / kf])
    phase = np.exp(1j * k * length)
    matrix = np.zeros((4, 4), complex)
    matrix[:2] = np.array([lead_back, -mid_in, -mid_back, [0, 0]]).T
    matrix[2:] = np.array([[0, 0], mid_in * phase, mid_back / phase,
                           -lead_in]).T
    source = np.concatenate([-lead_in, [0, 0]])
    return abs(np.linalg.solve(matrix, source)[3])**2


for fraction in (0.3, 0.7, 0.95, 1.001):
    q = fraction * kf
    exact = matched_transmission(q)
    assert abs(contact_transmission(q) / exact - 1) < 2e-3
q_unit = (np.arange(400000) + 0.5) / 400000
contact_factor = contact_transmission(kf * q_unit).mean()
tunnel_share = 2 * contact_transmission(kf * (1 + 2 * q_unit)).mean()
assert abs(contact_factor - np.pi / 4) < 0.01

# Carrier density, free path and bulk scattering
density = 4 / (4 * np.pi**2) * np.sum(area * (band < fermi))
density_formula = kf**2 / np.pi
assert abs(density / density_formula - 1) < 0.01
mobility = mobility_cm2 * 1e-4
free_path = const.hbar * kf * 1e9 * mobility / const.e * 1e9
back_path = np.pi / 2 * free_path
g_per_nm = g0 * formula_flux(fermi)
sheet_cond = density * 1e18 * const.e * mobility
assert abs(sheet_cond / (g_per_nm * back_path) - 1) < 0.01


def walk_transmission(length_over_path, n_walk=200000):
    """Isotropic scattering in a slab, entry uniform in transverse k."""
    cosine = np.sqrt(1 - rng.uniform(-1, 1, n_walk)**2)
    place = np.zeros(n_walk)
    passed = 0
    while place.size:
        place = place + rng.exponential(size=place.size) * cosine
        passed += np.count_nonzero(place > length_over_path)
        place = place[(place > 0) & (place < length_over_path)]
        cosine = np.cos(2 * np.pi * rng.random(place.size))
    return passed / n_walk


bulk_formula = back_path / (back_path + length)
bulk_walk = walk_transmission(length / free_path)
# The interpolation has the right limiting values, but its first correction
# for short lines is too small, hence the wide tolerance
assert abs(bulk_walk - bulk_formula) < 0.04
long_walk = walk_transmission(10.0)
assert abs(long_walk - (np.pi / 2) / (np.pi / 2 + 10)) < 0.005

# Fully diffuse edges, no bulk scattering
n_ray = 400000
sine = rng.uniform(-1, 1, n_ray)
slope = sine / np.sqrt(1 - sine**2)
start = rng.uniform(0, width, n_ray)
end = start + length * slope
direct = (end > 0) & (end < width)
direct_share = direct.mean()
aspect = length / width
direct_formula = np.sqrt(1 + aspect**2) - aspect
assert abs(direct_share - direct_formula) < 0.004
hit = ~direct
wall = np.where(slope[hit] > 0, width, 0)
place = (wall - start[hit]) / slope[hit]
passed = np.count_nonzero(direct)
while place.size:
    along = rng.uniform(-1, 1, place.size)
    place = place + width * along / np.sqrt(1 - along**2)
    passed += np.count_nonzero(place >= length)
    place = place[(place > 0) & (place < length)]
edge_factor = passed / n_ray
assert direct_share < edge_factor < 1

conductance = g_per_nm * width
gate_field = (density_formula * 1e18 * const.e
              / (const.epsilon_0 * oxide_permittivity)) * 1e-8

print(f"hopping t: {hopping:.1f} eV")
print(f"bond length a: {bond:.3f} nm")
print(f"Fermi energy EF: {fermi:.2f} eV")
print(f"ribbon width W: {width:.2f} nm")
print(f"ribbon length L: {length:.0f} nm")
print(f"armchair dimer lines N: {n_lines}")
print(f"hbar vF: {hbar_v:.4f} eV nm")
print(f"Fermi velocity: {hbar_v*1e-9*const.e/const.hbar:.3e} m/s")
print(f"Fermi wave number kF: {kf:.4f} 1/nm")
print(f"kF W: {kf*width:.2f} (no unit)")
print(f"subband spacing pi hbar vF/W: {np.pi*hbar_v/width:.4f} eV")
print(f"modes per spin, 2 kF W/pi: {modes_formula:.2f}")
print(f"armchair lattice counts, N-1 N N+1: {arm_counts}")
print(f"zigzag lattice width: {zig_width:.2f} nm")
print(f"zigzag lattice count: {zig_count}")
print(f"ten times wider, armchair count: {wide_arm}")
print(f"ten times wider, armchair formula: {wide_formula:.2f}")
print(f"ten times wider, zigzag count: {wide_zig}")
print(f"ten times wider, zigzag formula: {wide_zig_formula:.2f}")
print(f"conductance quantum 2e^2/h: {2*g0*1e6:.3f} uS")
print(f"ballistic G/W: {g_per_nm*1e6:.3f} uS/nm")
print(f"ballistic G/W converted: {g_per_nm*1e6:.3f} mS/um")
print(f"ballistic G of this ribbon: {conductance*1e3:.3f} mS")
print(f"G from integer armchair count: {2*g0*arm_counts[1]*1e3:.3f} mS")
print(f"ballistic resistance: {1/conductance:.1f} ohm")
print(f"resistance times width: {1e-3/g_per_nm:.2f} ohm um")
print(f"lattice/formula G, along armchair: {ratio_arm:.5f}")
print(f"lattice/formula G, along zigzag: {ratio_zig:.5f}")
print(f"curvature estimate 1+(EF/t)^2/9: {1+(fermi/hopping)**2/9:.5f}")
print(f"temperature of use: {temperature:.0f} K")
print(f"thermal energy kT: {kt:.4f} eV")
print(f"chemical potential at fixed charge: {mu_hot:.6f} eV")
print(f"its low-temperature estimate: {mu_estimate:.6f} eV")
print(f"G factor from temperature: {thermal_factor:.4f}")
print(f"G factor, infinitely doped leads, continuous q: {contact_factor:.4f}")
print(f"pi/4 for comparison: {np.pi/4:.4f}")
print(f"tunnelling share of ideal G, continuous q: {tunnel_share:.1e}")
print(f"carrier density: {density_formula*1e14:.2e} 1/cm2")
print(f"mobility: {mobility_cm2:.0f} cm2/Vs")
print(f"mean free path l: {free_path:.0f} nm")
print(f"backscattering length lambda: {back_path:.0f} nm")
print(f"G factor, bulk scattering formula: {bulk_formula:.3f}")
print(f"G factor, bulk scattering walk: {bulk_walk:.3f}")
print(f"share missing both edges, formula: {direct_formula:.3f}")
print(f"share missing both edges, sampled: {direct_share:.3f}")
print(f"G factor, fully diffuse edges, sampled: {edge_factor:.3f}")
print(f"oxide relative permittivity: {oxide_permittivity:.1f}")
print(f"oxide field if gate doped: {gate_field:.2f} MV/cm")
print("every check passed")
```

It prints:

```
hopping t: 3.0 eV
bond length a: 0.142 nm
Fermi energy EF: 0.30 eV
ribbon width W: 99.98 nm
ribbon length L: 100 nm
armchair dimer lines N: 812
hbar vF: 0.6390 eV nm
Fermi velocity: 9.708e+05 m/s
Fermi wave number kF: 0.4695 1/nm
kF W: 46.94 (no unit)
subband spacing pi hbar vF/W: 0.0201 eV
modes per spin, 2 kF W/pi: 29.88
armchair lattice counts, N-1 N N+1: [30, 30, 30]
zigzag lattice width: 99.90 nm
zigzag lattice count: 29
ten times wider, armchair count: 300
ten times wider, armchair formula: 298.82
ten times wider, zigzag count: 299
ten times wider, zigzag formula: 298.57
conductance quantum 2e^2/h: 77.481 uS
ballistic G/W: 23.158 uS/nm
ballistic G/W converted: 23.158 mS/um
ballistic G of this ribbon: 2.315 mS
G from integer armchair count: 2.324 mS
ballistic resistance: 431.9 ohm
resistance times width: 43.18 ohm um
lattice/formula G, along armchair: 1.00112
lattice/formula G, along zigzag: 1.00168
curvature estimate 1+(EF/t)^2/9: 1.00111
temperature of use: 380 K
thermal energy kT: 0.0327 eV
chemical potential at fixed charge: 0.294063 eV
its low-temperature estimate: 0.294062 eV
G factor from temperature: 0.9802
G factor, infinitely doped leads, continuous q: 0.7848
pi/4 for comparison: 0.7854
tunnelling share of ideal G, continuous q: 3.7e-07
carrier density: 7.02e+12 1/cm2
mobility: 10000 cm2/Vs
mean free path l: 309 nm
backscattering length lambda: 485 nm
G factor, bulk scattering formula: 0.829
G factor, bulk scattering walk: 0.813
share missing both edges, formula: 0.414
share missing both edges, sampled: 0.413
G factor, fully diffuse edges, sampled: 0.683
oxide relative permittivity: 3.9
oxide field if gate doped: 3.26 MV/cm
every check passed
```
